\section*{The density-matrix functional as a Luttinger-Ward stationary point, to second order}

\section{What is being represented}

Q: You want to write an interaction functional of a density matrix in terms of Green functions. A density matrix has no frequency in it. Which Green function do you mean?

A: That of a system whose one-particle Hamiltonian is chosen to produce the given density matrix. Take fermions in a finite orthonormal basis at temperature $T>0$, with $\beta=1/k_BT$ and
\[
H=\sum_{ab}h_{ab}c_a^\dagger c_b+W,\qquad
\Omega[h]=-\frac1\beta\ln\mathrm{Tr}\,e^{-\beta H}.
\]
The chemical potential is absorbed in $h$. With $\rho_{ba}=\langle c_a^\dagger c_b\rangle$ one has $\delta\Omega=\mathrm{Tr}\,\rho\,\delta h$. The functional is the Legendre transform
\begin{equation}
F[\rho]=\max_h\{\Omega[h]-\mathrm{Tr}\,h\rho\}.\label{leg}
\end{equation}
The maximizer $h'$ fixes the Green function.

Q: Why should a maximizer exist, and why only one?

A: Let all eigenvalues of $\rho$ lie strictly between 0 and 1. Along a direction $v$, with $O=\sum v_{ab}c_a^\dagger c_b$ and $\delta O=O-\langle O\rangle$, the second derivative of $\Omega$ is
\[
-\sum_{mn}|\delta O_{mn}|^2\,\frac{p_m-p_n}{E_n-E_m},
\]
where $p_m$ are the Boltzmann weights; for $E_m=E_n$ the quotient is $\beta p_m$. Every quotient is positive, so the sum vanishes only if $O$ is a constant. Since $O$ annihilates the vacuum, that constant is zero and $v=0$. Thus $\Omega$ is strictly concave and there is at most one maximum.

For existence, put $h=tv$ with large $t$, in the eigenbasis of $v$. The interaction is bounded, so the leading behaviour is
\[
\Omega-\mathrm{Tr}\,h\rho\simeq
t\Big[\sum_{v_i<0}v_i(1-\rho_{ii})-\sum_{v_i>0}v_i\rho_{ii}\Big]\to-\infty .
\]
The maximum is therefore at finite $h$.

The Gibbs inequality gives the physical meaning. For every ensemble $\Gamma$ with density matrix $\rho$, $\Omega[h]-\mathrm{Tr}\,h\rho\le\langle W\rangle_\Gamma-TS[\Gamma]$, with equality for the Gibbs state of $h'$. Hence
\begin{equation}
F[\rho]=\min_{\Gamma\to\rho}\{\langle W\rangle_\Gamma-TS[\Gamma]\}.\label{levy}
\end{equation}

\section{Bringing in the self-energy}

Q: How does $\Omega$ become a functional of $G$ and $\Sigma$?

A: Write $\mathcal M[A]=\beta^{-1}\sum_n\mathrm{Tr}\,A(i\omega_n)$, with a factor $e^{i\omega_n0^+}$ where convergence needs it. The Luttinger-Ward functional $\Phi[G]$ is the sum of closed skeleton diagrams, normalized so that
\[
\delta\Phi=\mathcal M[\Sigma\,\delta G].
\]
Consider
\begin{equation}
\Omega[h]=\mathop{\mathrm{stat}}_{G,\Sigma}\big\{\Phi[G]-\mathcal M[\ln(-(i\omega_n-h-\Sigma))+\Sigma G]\big\}.\label{lw}
\end{equation}
Varying $G$ gives the skeleton self-energy. Varying $\Sigma$ gives $\mathcal M[\{(i\omega_n-h-\Sigma)^{-1}-G\}\delta\Sigma]=0$, which is Dyson's equation.

Q: That gives the right equations. It does not show that the value is $\Omega$.

A: Compare derivatives. At the stationary point only the explicit dependence on $h$ counts, and it gives $\mathcal M[G\,\delta h]=\mathrm{Tr}\,\rho\,\delta h$, as it should.

Next replace $W$ by $\lambda W$. A skeleton diagram of order $m$ has $2m$ Green-function lines, so $\mathcal M[\Sigma_mG]=2m\Phi_m$. Therefore
\[
\lambda\,\partial_\lambda\Phi|_G=\sum_m m\Phi_m=\tfrac12\mathcal M[\Sigma G].
\]
The equation of motion identifies $\Sigma G$ with the transform of $-\langle\mathcal T[c_a,\lambda W](\tau)c_b^\dagger\rangle$. At $\tau=0^-$ its trace is $\sum_a\langle c_a^\dagger[c_a,\lambda W]\rangle=2\langle\lambda W\rangle$, because the commutator with $c_a$ removes each of the two creators in a term of $W$ in turn, and $c_a^\dagger$ restores it. Thus $\partial_\lambda\Phi|_G=\langle W\rangle=\partial_\lambda\Omega|_h$.

At $\lambda=0$ a level $\epsilon$ contributes $-\beta^{-1}\sum_n e^{i\omega_n0^+}\ln(\epsilon-i\omega_n)$. Its derivative is $\beta^{-1}\sum_ne^{i\omega_n0^+}/(i\omega_n-\epsilon)$, the Fermi function, so the sum is $-\beta^{-1}\ln(1+e^{-\beta\epsilon})$, with the constant fixed at $\epsilon\to\infty$. Starting value and derivatives agree.

Q: You have summed a diagram series. What if it does not converge?

A: Then $\Phi$ means the branch continued from $\lambda=0$ along the physical states, with
\begin{equation}
d\Phi=\langle W\rangle\,d\lambda+\mathcal M[\Sigma\,dG].\label{path}
\end{equation}
I do not claim that the skeleton series sums to this branch at strong coupling. Variations also require that $\Sigma$ be a locally single-valued functional of $G$ there. This is not automatic. Take one half-filled site with $W=Un_\uparrow n_\downarrow$ and couple it weakly to a particle-hole symmetric bath with hybridization $\delta\Gamma_{\rm b}(i\omega_n)$. For the three lowest positive frequencies the linear response of $G(i\omega_n)$ vanishes at $U=2\omega_n/\sqrt3$, that is at $U/k_BT\approx3.63$, $10.88$ and $18.14$. There $\Sigma(i\omega_n)$ shifts by $-\delta\Gamma_{\rm b}(i\omega_n)$ while $G(i\omega_n)$ does not move, so $\delta\Sigma/\delta G$ diverges and the condition fails.

\section{The constraint and the reference system}

Q: Equation (\ref{lw}) still contains $h$. Where is the density matrix?

A: Introduce the non-interacting system with the same $\rho$:
\[
\bar h=\frac1\beta\ln\frac{1-\rho}{\rho},\qquad
\bar G=(i\omega_n-\bar h)^{-1},\qquad \Delta=h'+\Sigma-\bar h .
\]
Since $i\omega_n-h'-\Sigma=(i\omega_n-\bar h)(1-\bar G\Delta)$, the traces of the logarithms add, and
\[
-\mathcal M[\ln(-(i\omega_n-h'-\Sigma))]=\Omega_0[\bar h]-\mathcal M[\ln(1-\bar G\Delta)].
\]
Let $n_i$ be the eigenvalues of $\rho$. As $1+e^{-\beta\bar\epsilon_i}=1/(1-n_i)$,
\begin{align*}
\Omega_0[\bar h]-\mathrm{Tr}\,\bar h\rho
&=\frac1\beta\sum_i\Big[\ln(1-n_i)-n_i\ln\frac{1-n_i}{n_i}\Big]\\
&=\frac1\beta\sum_i[n_i\ln n_i+(1-n_i)\ln(1-n_i)]\equiv-TS_0[\rho].
\end{align*}
The remaining part of $-\mathrm{Tr}\,h'\rho$ is $-\mathrm{Tr}(h'-\bar h)\rho=-\mathcal M[\bar G(h'-\bar h)]$, because $\bar G$ has density matrix $\rho$. Collecting terms,
\begin{equation}
\begin{aligned}
F[\rho]&=-TS_0[\rho]+\mathop{\mathrm{stat}}_{h',G,\Sigma}\{\Phi[G]-R\},\\
R&=\mathcal M[\ln(1-\bar G\Delta)+\Sigma G+\bar G(h'-\bar h)].
\end{aligned}\label{main}
\end{equation}

Q: Does $h'$ really enforce the constraint? And what of the convergence factor?

A: Use $(1-\bar G\Delta)^{-1}\bar G=(i\omega_n-h'-\Sigma)^{-1}$, which equals $G$ by Dyson's equation. The variation with $h'$ is then $\mathcal M[(G-\bar G)\delta h']=0$, so $G$ and $\bar G$ have the same density matrix. At large frequency the terms linear in $\Delta$ combine to
\[
-\bar G\Delta+\Sigma G+\bar G(h'-\bar h)\to\Sigma(G-\bar G)
\]
under the trace. This falls as $\omega_n^{-2}$, as does $(\bar G\Delta)^2$. The combined sum converges absolutely and needs no factor.

Q: Equation (\ref{leg}) is a maximum. May I maximize in (\ref{main}) too?

A: No, it is a saddle. Change $\Sigma$ by $\varepsilon s$ at the stationary point. Then $1-\bar G(\Delta+\varepsilon s)=(1-\bar G\Delta)(1-\varepsilon Gs)$, and expansion of the logarithm gives $\varepsilon Gs+\frac12\varepsilon^2GsGs$ in $-\ln$. The linear part cancels against $-\varepsilon sG$. The second derivative is
\[
\mathcal M[GsGs].
\]
For static Hermitian $s$ it is negative: in the spectral representation each product of positive spectral matrices is multiplied by $[f(\omega)-f(\omega')]/(\omega-\omega')<0$. But for a level at zero energy, $G=1/i\omega_n$, the choice $s=c/i\omega_n$ gives $c^2\beta^{-1}\sum_n\omega_n^{-4}>0$. Both signs occur, so a trial $\Sigma$ gives no bound on $F$.

\section{Second order}

Q: The stationary problem contains the unknown $h'$, $G$ and $\Sigma$. To second order in $W$, must I solve for them?

A: No. The first-order self-energy $\lambda\Sigma_{\rm HF}$ is static and depends on $G$ through $\rho$ alone, and $\rho$ is fixed. Hence the first-order part $\Delta_1$ is static. The constraint at this order reads $\beta^{-1}\sum_n\bar G\Delta_1\bar G=0$. Multiplying by $\Delta_1$ and tracing gives the strictly negative static form found above unless $\Delta_1=0$. Therefore
\[
h'=\bar h-\lambda\Sigma_{\rm HF}+O(\lambda^2),\qquad
\Delta=O(\lambda^2),\qquad g\equiv G-\bar G=O(\lambda^2).
\]

Q: Then $R$ should start at third order, from the term $\Sigma g$, since $\Sigma=O(\lambda)$.

A: It starts at fourth. Expanding the logarithm,
\[
R=\mathcal M[\Sigma g-\tfrac12(\bar G\Delta)^2]+O(\lambda^6).
\]
Any static matrix times $g$ sums to zero by the constraint, so $\Sigma$ may be replaced by $\Delta$. With $g=\bar G\Delta\bar G+O(\lambda^4)$,
\begin{equation}
\mathcal M[\Sigma g]=\mathcal M[(\bar G\Delta)^2]+O(\lambda^6),\quad
R=\tfrac12\mathcal M[(\bar G\Delta)^2]+O(\lambda^6).\label{R}
\end{equation}

Also $\Phi[G]=\Phi[\bar G]+\mathcal M[\Sigma g]$ up to a term quadratic in $g$. The first-order part of $\Phi$ adds nothing to that term, since it sees only $\delta\rho=0$; the rest is $O(\lambda^2\lambda^4)$. Thus $\Phi[G]=\Phi[\bar G]+2R+O(\lambda^6)$ and
\begin{equation}
F+TS_0=\Phi[\bar G]+R+O(\lambda^6)=\Phi[\bar G]+O(\lambda^4).\label{fourth}
\end{equation}
To second order we need the first two skeleton terms at $\bar G$, which is known from $\rho$.

Q: Please evaluate them with all factors.

A: Let $V_{abcd}=\langle ab\|cd\rangle$ be antisymmetrized and $W=\frac14\sum V_{abcd}c_a^\dagger c_b^\dagger c_dc_c$. Wick's theorem gives $\langle c_a^\dagger c_b^\dagger c_dc_c\rangle=\rho_{ca}\rho_{db}-\rho_{da}\rho_{cb}$. Antisymmetry makes both terms contribute equally:
\[
\Phi_1=E_1[\rho]=\tfrac12\sum V_{abcd}\,\rho_{ca}\rho_{db}.
\]
This is the Hartree-Fock interaction energy.

The second-order term of $\Omega$ is $-\frac12\int_0^\beta d\tau\langle W(\tau)W(0)\rangle_c$. The skeleton part has all four lines running between the two vertices. In natural orbitals, with $\bar n=1-n$, there are two ways to join the creators of the first vertex and two to join its annihilators. All four are equal by antisymmetry, so the prefactor is $4/16=1/4$:
\[
\langle W(\tau)W(0)\rangle_{\rm sk}=\tfrac14\sum|V_{abcd}|^2n_an_b\bar n_c\bar n_d\,e^{-D\tau},
\]
with $D=\bar\epsilon_c+\bar\epsilon_d-\bar\epsilon_a-\bar\epsilon_b$. Put $x=n_an_b\bar n_c\bar n_d$ and $y=\bar n_a\bar n_bn_cn_d$. Since $e^{-\beta\bar\epsilon}=n/\bar n$, we have $e^{-\beta D}=y/x$. The integral is $x(1-e^{-\beta D})/D=\beta(x-y)/\ln(x/y)$, and
\begin{equation}
F_2[\rho]=-\frac\beta8\sum_{abcd}|V_{abcd}|^2\,\frac{x-y}{\ln(x/y)}.\label{F2}
\end{equation}
The last factor is the logarithmic mean of $x$ and $y$; it equals $x$ when $x=y$. It weighs pair scattering $ab\leftrightarrow cd$ by the available occupations and vacancies.

Q: You dropped the diagrams with a contraction inside each vertex. They are connected and of second order.

A: They belong to $\Omega$ at fixed $h=\bar h$. There the interaction acts also through the one-body operator $\Sigma_{\rm HF}$ and adds $\frac12\Sigma_{\rm HF}\chi_0\Sigma_{\rm HF}$, where $\chi_0$ is the second derivative of $\Omega_0$. In $F$, however, $h$ has moved by $-\lambda\Sigma_{\rm HF}$. The first-order $\Omega_1[h]=E_1[\rho_0(h)]$ then contributes $-\Sigma_{\rm HF}\chi_0\Sigma_{\rm HF}$ at second order, and $\Omega_0$ contributes another $+\frac12\Sigma_{\rm HF}\chi_0\Sigma_{\rm HF}$. The total is
\[
\big(F_2+\tfrac12\Sigma\chi_0\Sigma\big)-\Sigma\chi_0\Sigma+\tfrac12\Sigma\chi_0\Sigma=F_2 .
\]
The second-order shift of $h$ drops out because $\partial\Omega_0/\partial h=\rho$.

The omitted term need not be small. For one random real interaction in four spin orbitals, with occupations 0.85, 0.60, 0.35 and 0.20, it is $-0.7867$, against $F_2=-0.2887$, in units of $k_BT\lambda^2$. Their sum, $-1.0754$, is the second-order coefficient of $\Omega[\bar h]$ obtained by exact diagonalization at $\lambda=\pm0.005$.

\section{Limits}

Q: Is there a case where I can see the exact functional beside (\ref{F2})?

A: Take one site with $W=Un_\uparrow n_\downarrow$ and occupation $\frac12$ per spin. By particle-hole symmetry $h'=-U/2$. The four energies are $0,-U/2,-U/2,0$, so
\begin{align*}
F+TS_0&=-\frac1\beta\ln(2+2e^{\beta U/2})+\frac U2+\frac2\beta\ln2\\
&=\frac U4-\frac1\beta\ln\cosh\frac{\beta U}4 .
\end{align*}
The second line uses $1+e^z=2e^{z/2}\cosh(z/2)$ with $z=\beta U/2$. Expansion gives $U/4-\beta U^2/32+\dots$. In (\ref{F2}) four index combinations have $|V|^2=U^2$ and $x=y=1/16$, hence $F_2=-(\beta/8)\,4U^2/16=-\beta U^2/32$.

Q: This diverges as $T\to0$, while the exact term $-\beta^{-1}\ln\cosh(\beta U/4)$ tends to $-|U|/4$.

A: Yes. At fixed fractional occupations $F_2\propto1/T$ for any interaction with a nonzero sum in (\ref{F2}). The levels $\bar\epsilon_i$ collapse in proportion to $T$, and so do the energy denominators. The exact correlation part $F_c=F+TS_0-E_1$ stays finite. The Gaussian state $\Gamma_0$ is a trial state in (\ref{levy}), which gives $F_c\le0$. For the other side, $\ln\Gamma_0$ is a one-body operator plus a constant, so
\[
S[\Gamma]\le-k_B\mathrm{Tr}\,\Gamma\ln\Gamma_0=S_0[\rho].
\]
If $W\ge0$, then $F\ge-TS_0$, and
\begin{equation}
-E_1[\rho]\le F_c[\rho]\le0.\label{bound}
\end{equation}
Second order must leave this interval at low temperature.

Q: Yet second-order perturbation theory works at $T=0$ for a gapped reference.

A: There the occupations are not held fractional. Keep the levels $\bar\epsilon_i$ fixed, with a gap, and let $T\to0$. For $a,b$ occupied and $c,d$ empty, $x\to1$, $y/x=e^{-\beta D}\to0$, and the mean tends to $1/(\beta D)$. The terms with the pairs exchanged are equal, so $F_2\to-\frac14\sum|V_{abcd}|^2/D$, the usual second-order energy. The behaviour as $T\to0$ thus depends on whether the occupations or the levels are held fixed.

\section{Two Hubbard sites}

Q: Show me numbers for a case without so much symmetry.

A: Two sites A and B have $W=U\sum_in_{i\uparrow}n_{i\downarrow}$, $U=1$ eV and $k_BT=0.5$ eV. Per spin the natural occupations are 0.8 and 0.3, with orbitals rotated by $30^\circ$ from the sites:
\begin{align*}
\rho_{AA}&=0.8\times0.75+0.3\times0.25=0.675,\\
\rho_{BB}&=0.8\times0.25+0.3\times0.75=0.425,
\end{align*}
and $\rho_{AB}=0.5\cos30^\circ\sin30^\circ=0.2165$. Hence $E_1=U(0.675^2+0.425^2)=0.6363$ eV.

I diagonalize $H$ in its 16 states and find $h'$ by Newton iteration on (\ref{leg}). On site A, $\bar h_{AA}=-0.414$ eV. Subtracting the Hartree-Fock potential $U\rho_{AA}$ gives $-1.089$ eV; the full $h'_{AA}$ is $-1.164$ eV. The off-diagonal element has no Hartree-Fock part here, yet moves from $-0.484$ to $-0.532$ eV. These remaining shifts compensate the effect of correlation on $\rho$.

Q: And the value of (\ref{main})? You need $\Phi$ without using the answer.

A: I integrate (\ref{path}) from $\lambda=0$ to 1 at fixed $\rho$, with $G$ and $\Sigma$ from the exact eigenstates. This gives $\Phi=0.5695$ eV. The frequency sum gives $R=0.0073$ eV. With $-TS_0=-1.1113$ eV,
\[
F=-1.1113+0.5695-0.0073=-0.5491\ \mathrm{eV}.
\]
The direct maximum in (\ref{leg}) has the same value. To second order, $F_2=-0.0812$ eV and
\[
-1.1113+0.6363-0.0812=-0.5562\ \mathrm{eV}.
\]
The error is 0.007 eV, about 10\% of the exact $F_c=-0.0741$ eV.

Q: Is $R$ really of fourth order here?

A: It is $1.574\times10^{-5}$ eV at $U=0.2$ eV and $1.002\times10^{-6}$ eV at $U=0.1$ eV. The ratio is 15.7, near $2^4=16$. At $U=0.1$ eV the leading form in (\ref{R}), evaluated with the exact $\Delta$, gives $1.003\times10^{-6}$ eV.

Q: How far can I trust $F_2$?

A: At $k_BT=0.5$ eV and the same $\rho$:
\begin{center}
\begin{tabular}{ccc}
$U$ (eV) & $F_c$ (eV) & $F_2$ (eV)\\
0.25 & $-0.0050$ & $-0.0051$\\
0.5 & $-0.0196$ & $-0.0203$\\
1 & $-0.0741$ & $-0.0812$\\
2 & $-0.2533$ & $-0.3247$\\
4 & $-0.7302$ & $-1.2988$
\end{tabular}
\end{center}
The excess of $|F_2|$ over $|F_c|$ grows from about 1\% to 78\% of $|F_c|$. Cooling at $U=1$ eV does the same:
\begin{center}
\begin{tabular}{ccc}
$k_BT$ (eV) & $F_c$ (eV) & $F_2$ (eV)\\
1 & $-0.039$ & $-0.041$\\
0.2 & $-0.145$ & $-0.203$\\
0.1 & $-0.198$ & $-0.406$\\
0.05 & $-0.235$ & $-0.812$
\end{tabular}
\end{center}
The agreement is governed by $U/k_BT$: multiplying $W$, $h$ and $k_BT$ by one factor multiplies $F$ by that factor at fixed $\rho$. By (\ref{bound}) $F_c$ cannot fall below $-0.636$ eV. Since $F_2\propto1/T$, it reaches this bound at
\[
k_BT=\frac{0.0812\times0.5}{0.6363}\ \mathrm{eV}\approx0.064\ \mathrm{eV}.
\]
Second order is already poor at 0.1 eV, where it is twice the exact value. Staying inside the bound is therefore no sign of accuracy.

Q: So what would have to be added at low temperature?

A: At fixed fractional $\rho$, no finite set of corrections in powers of $W$ can be justified by a small $W/k_BT$ there. The stationary form (\ref{main}) remains available only on the physical branch and away from the couplings where $\delta\Sigma/\delta G$ diverges; for the half-filled site, cooling at fixed $U$ crosses such points one after another, the first at $U/k_BT\approx3.63$. Even where it holds, an approximate $\Phi$ must then be chosen for the strongly coupled regime and $h'$, $G$ and $\Sigma$ solved together. Its quality has to be judged separately, because the saddle gives no variational bound.

Numerical values quoted here were computed with a short program.
